**Island density and island-size distribution under different capture laws**

The program examines irreversible island nucleation, where $D/F$ is the ratio of adatom diffusion to flux, $N$ the island density, $u$ the island size over its mean, and $C(u)$ the capture number relative to its average over islands. It asserts that three linear laws $C(u)$ give the same $N$, within 1 % of the cube-root law, and cumulative size distributions within 0.02 of the derived formula. It then simulates point islands on a lattice of about a million sites and asserts that size-independent capture numbers, calculated without a fit, reproduce the density within 12 % and its exponent within 0.03; the output shows 6.5 % and 0.002. At the largest simulated $D/F$ it asserts that the cumulative size distribution is wrong by more than four sampling errors, and that capture measured in the simulation at least halves this gap without changing the calculated density. The output shows the gap falling from 0.027 to 0.0075. Further assertions are that measured capture rises with island size by more than four standard errors and correlates with the area nearest to each island. The last part sizes neglected effects for rough parameters of iron on Fe(100); compact islands would lower the calculated density by almost half.

## Program and output

```python
"""
Result under test: in irreversible island nucleation the island density depends
only on the AVERAGE capture number, while the scaled island-size distribution
depends on how capture varies with size. Size-independent capture numbers can
therefore give the right density and the wrong size distribution.

Symbols: ratio = D/F (adatom diffusion coefficient over flux, lattice units),
coverage = deposited atoms per site, sigma = capture number, S = mean island
size, u = size/S, C(u) = capture number relative to its average over islands.
The reference is a stochastic simulation of point islands on a square lattice.
"""
import numpy as np
from scipy import constants
from scipy.spatial import cKDTree
from scipy.special import ellipk, k0, k1

WIDTH = 1024
SITES = WIDTH * WIDTH
HOP = 0.8            # probability that an adatom hops in one time step
COVERAGE = 0.2
RATIOS = [1.0e4, 4.0e4, 2.0e5]


def lattice_green(kappa2):
    """Origin value of the inverse of (kappa2 - lattice Laplacian)."""
    k = 4.0 / (4.0 + kappa2)
    return 2.0 / np.pi * ellipk(k * k) / (4.0 + kappa2)


# Simultaneous hops let two adatoms swap sites without meeting.
q = 2 * np.pi * np.arange(256) / 256
cosine = 0.5 * (np.cos(q)[:, None] + np.cos(q)[None, :])
PAIR_TERM = HOP / 4 * np.mean(1 / (2 - HOP * (1 - cosine)))
test_k2 = 0.02
direct = np.mean(1 / (test_k2 + 4 * (1 - cosine)))
assert abs(direct - lattice_green(test_k2)) < 1e-6
one_walker = 1 - HOP * (1 - cosine)
pair_direct = HOP / 2 * np.mean(1 / (1 - one_walker**2 + HOP * test_k2 / 2))
# The remaining difference is of order kappa2 * ln(1/kappa2).
assert abs(pair_direct - lattice_green(test_k2) - PAIR_TERM) < 0.01


def simulate(ratio, marks, seed):
    """Point-island deposition; returns final islands and growth records."""
    rng = np.random.default_rng(seed)
    size = np.zeros(SITES, dtype=np.int32)
    tag = np.zeros(SITES, dtype=np.int32)
    position = np.zeros(40000, dtype=np.int64)
    label = np.arange(40000, dtype=np.int32)
    table = np.array([0, 1, -1, WIDTH, -WIDTH], dtype=np.int64)
    stops = [int(round(m * 4 * ratio / HOP)) for m in marks]
    drops = rng.poisson(SITES * HOP / (4 * ratio), stops[-1])
    landing = rng.integers(0, SITES, int(drops.sum()))
    drops = drops.tolist()
    block = 1 << 20
    moves, used = table[rng.integers(0, 5, block, dtype=np.int8)], 0
    n, landed, begin = 0, 0, 0
    records, previous = [], None
    for mark, stop in zip(marks, stops):
        for step in range(begin, stop):
            if used + n > block:
                moves = table[rng.integers(0, 5, block, dtype=np.int8)]
                used = 0
            atoms = position[:n]
            atoms += moves[used:used + n]
            atoms &= SITES - 1
            used += n
            new = drops[step]
            if new:
                position[n:n + new] = landing[landed:landed + new]
                landed += new
                n += new
                atoms = position[:n]
            found = size.take(atoms)
            if np.count_nonzero(found):
                caught = found > 0
                np.add.at(size, atoms[caught], 1)
                rest = atoms[~caught]
                n = len(rest)
                position[:n] = rest
                atoms = position[:n]
            own = label[:n]
            tag[atoms] = own
            shared = tag.take(atoms) != own
            if np.count_nonzero(shared):
                joined = np.isin(atoms, atoms[shared])
                np.add.at(size, atoms[joined], 1)
                rest = atoms[~joined]
                n = len(rest)
                position[:n] = rest
        begin = stop
        if previous is not None:
            start, places, old = previous
            records.append((start, places, old, size[places] - old))
        places = np.flatnonzero(size)
        previous = (mark, places, size[places].copy())
    assert size.sum() + n == landed      # every deposited atom is accounted for
    return previous[1], previous[2], records, n / SITES


def rate_equations(ratio, coverage, shape, fixed=None, compact=False,
                   pair_term=PAIR_TERM, growth_step=0.05):
    """Integrate all size classes; returns densities indexed by size, n1, sigma."""
    guess = coverage / (3 * coverage / (1.6 * ratio)) ** (1 / 3)
    s = np.arange(2, int(8 * guess) + 22)
    n = np.zeros(len(s))
    n1, theta, sigma, sigma1 = 0.0, 0.0, 2.0, 2.0
    theta_start = 1 / np.sqrt(4 * ratio)
    while theta < coverage * (1 - 1e-12):
        total = n.sum()
        mean = (s @ n) / total if total > 0 else 2.0
        if fixed is not None:
            sigma = sigma1 = fixed
        else:
            kappa2 = max(2 * sigma1 * n1 + sigma * total, 1e-9)
            green = lattice_green(kappa2)
            sigma = 1 / green - kappa2
            sigma1 = 1 / (green + pair_term) - kappa2
            if compact:
                x = np.sqrt(mean / np.pi * kappa2)
                sigma = 2 * np.pi * x * k1(x) / k0(x)
        d = min(0.02 * (theta + theta_start), coverage - theta,
                growth_step / (ratio * sigma * max(n1, 1e-30)))
        c = shape(theta, s / mean)
        if total > 0:
            c = c / ((c @ n) / total)
        a = 2 * ratio * sigma1 * d
        b = 1 + ratio * sigma * (c @ n) * d
        supply = n1 + d
        n1 = 2 * supply / (b + np.sqrt(b * b + 4 * a * supply))
        grown = ratio * sigma * n1 * d * c * n
        n -= grown
        n[1:] += grown[:-1]
        n[0] += ratio * sigma1 * n1**2 * d
        theta += d
    assert abs(n1 + s @ n - coverage) < 1e-4 * coverage
    return np.concatenate([[0.0, 0.0], n]), n1, sigma


def scaled_cdf(density, u):
    s = np.arange(len(density))
    mean = (s @ density) / density.sum()
    return np.interp(u * mean, s + 0.5, np.cumsum(density) / density.sum())


def skewness(density):
    s = np.arange(len(density))
    w = density / density.sum()
    m = s @ w
    return ((s - m)**3 @ w) / ((s - m)**2 @ w)**1.5


def profile(u, value, least):
    """Mean of value in bins of u that hold at least the given number."""
    index = (u / 0.25).astype(int)
    count = np.bincount(index)
    good = count >= least
    count = np.maximum(count, 1)
    return ((np.bincount(index, u) / count)[good],
            (np.bincount(index, value) / count)[good])


def constant(theta, u):
    return np.ones_like(u)


# One density, three distributions: linear C(u) = 1 - b + b*u.
big_ratio, big_cov, big_sigma = 1e10, 0.1, 2.0
law_density = (3 * big_cov / (big_sigma * big_ratio)) ** (1 / 3)
points = np.array([0.5, 1.0, 1.25])
print("Linear capture laws, D/F = %.0e, coverage %.1f" % (big_ratio, big_cov))
print("density from cube-root law: %.4e per site" % law_density)
family = []
for b in (0.0, 1 / 3, 0.5):
    dens, _, _ = rate_equations(
        big_ratio, big_cov, lambda t, u, b=b: 1 - b + b * np.minimum(u, 4.0),
        fixed=big_sigma, growth_step=0.1)
    slope = 2 / 3 - b
    law = 1 - (1 - slope * points / (1 - b)) ** (1 / (3 * slope))
    found = scaled_cdf(dens, points)
    # Finite mean size and the nucleation transient leave about a percent.
    assert np.max(np.abs(found - law)) < 0.02
    assert abs(dens.sum() / law_density - 1) < 0.01
    family.append(dens.sum())
    print("b=%.3f N=%.4e; share u<1: %.3f, law %.3f"
          % (b, dens.sum(), found[1], law[1]))
assert np.ptp(family) < 1e-6 * family[0]

# Density scaling: simulation against capture numbers without any fit.
print("Simulation, coverage %.1f, %d sites" % (COVERAGE, SITES))
simulated, predicted = [], []
for i, ratio in enumerate(RATIOS):
    last = i == len(RATIOS) - 1
    marks = [COVERAGE * 1.15**(-k) for k in range(27, -1, -1)] if last else [COVERAGE]
    places, sizes, records, adatoms = simulate(ratio, marks, 11 + i)
    flat, flat_n1, flat_sigma = rate_equations(ratio, COVERAGE, constant)
    simulated.append(len(sizes) / SITES)
    predicted.append(flat.sum())
    print("D/F=%.0e: N sim %.5f, constant capture %.5f per site"
          % (ratio, simulated[-1], predicted[-1]))
simulated, predicted = np.array(simulated), np.array(predicted)
exponent_sim = -np.polyfit(np.log(RATIOS), np.log(simulated), 1)[0]
exponent_flat = -np.polyfit(np.log(RATIOS), np.log(predicted), 1)[0]
print("exponent of F/D: sim %.3f, constant capture %.3f"
      % (exponent_sim, exponent_flat))
print("largest density error: %.1f %%"
      % (100 * np.max(np.abs(predicted / simulated - 1))))
# The averaged-medium capture number is an approximation, not an identity.
assert np.max(np.abs(predicted / simulated - 1)) < 0.12
assert abs(exponent_sim - exponent_flat) < 0.03

# Capture measured from the growth of single islands, put back into the equations.
starts = np.array([r[0] for r in records])
tables = [profile(r[2] / r[2].mean(), r[3] / r[3].mean(), 40) for r in records]


def measured(theta, u):
    k = np.searchsorted(starts, theta, side="right") - 1
    return np.ones_like(u) if k < 0 else np.interp(u, *tables[min(k, len(tables) - 1)])


repaired, _, _ = rate_equations(RATIOS[-1], COVERAGE, measured)
histogram = np.bincount(sizes).astype(float)
grid = np.linspace(0.1, 3.0, 117)
truth = scaled_cdf(histogram, grid)
gap_flat = np.max(np.abs(scaled_cdf(flat, grid) - truth))
gap_repaired = np.max(np.abs(scaled_cdf(repaired, grid) - truth))
noise = 0.5 / np.sqrt(len(sizes))
print("Distribution at D/F = %.0e, %d islands" % (RATIOS[-1], len(sizes)))
print("mean size: sim %.2f, constant capture %.2f atoms"
      % (sizes.mean(), np.arange(len(flat)) @ flat / flat.sum()))
print("adatom density: sim %.2e, constant capture %.2e per site"
      % (adatoms, flat_n1))
print("f(u) in bins of width 0.25: sim, constant C, measured C")
for u in (0.25, 0.5, 0.75, 1.0, 1.25, 1.5, 1.75, 2.0, 2.25):
    edge = np.array([u - 0.125, u + 0.125])
    print("u=%.2f: %.3f %.3f %.3f" % ((u,) + tuple(
        np.diff(scaled_cdf(h, edge))[0] / 0.25 for h in (histogram, flat, repaired))))
print("skewness: %.3f %.3f %.3f"
      % (skewness(histogram), skewness(flat), skewness(repaired)))
print("largest cumulative gap: constant C %.4f, measured C %.4f"
      % (gap_flat, gap_repaired))
print("sampling error of cumulative share: %.4f" % noise)
print("N with measured C: %.5f per site" % repaired.sum())
assert gap_flat > 4 * noise
assert gap_repaired < 0.5 * gap_flat
assert skewness(histogram) - skewness(flat) > 0.1
assert abs(repaired.sum() / flat.sum() - 1) < 1e-6

# Capture and surroundings: do larger islands own larger nearest areas?
_, old_places, old_sizes, growth = records[-1]
xy = np.column_stack([old_places % WIDTH, old_places // WIDTH]).astype(float)
samples = np.random.default_rng(5).random((300000, 2)) * WIDTH
nearest = cKDTree(xy, boxsize=WIDTH).query(samples)[1]
area = np.bincount(nearest, minlength=len(xy)).astype(float)
scaled = old_sizes / old_sizes.mean()
relative = growth / growth.mean()
u_bin, c_bin = profile(scaled, relative, 100)
_, area_bin = profile(scaled, area / area.mean(), 100)
print("Relative capture C and relative zone area")
for u, c, z in zip(u_bin, c_bin, area_bin):
    print("u=%.2f: C=%.3f area=%.3f" % (u, c, z))
# Slope of single-island growth against size, with its standard error.
offset = scaled - scaled.mean()
c_slope = (offset @ relative) / (offset @ offset)
residual = relative - relative.mean() - c_slope * offset
c_error = np.sqrt(residual @ residual / (len(offset) - 2) / (offset @ offset))
print("slope of C(u): %.3f, standard error %.3f" % (c_slope, c_error))
assert c_slope > 4 * c_error
assert np.corrcoef(c_bin, area_bin)[0, 1] > 0.9

# Rough parameters in the regime of iron on Fe(100), and neglected effects.
temperature, barrier, bond, attempt, spacing = 293.0, 0.45, 0.6, 3e12, 0.287
thermal = constants.k * temperature / constants.e
hop_rate = attempt * np.exp(-barrier / thermal)
flux = hop_rate / 4 / RATIOS[-1]
duration = COVERAGE / flux
breakup = attempt * np.exp(-(barrier + bond) / thermal) * duration
to_cm2 = 1 / (spacing * 1e-7)**2
print("T=%.0f K, barrier %.2f eV, bond %.2f eV" % (temperature, barrier, bond))
print("attempt rate %.0e /s, lattice constant %.3f nm" % (attempt, spacing))
print("hop rate %.3e /s, flux %.4f ML/s, time %.2f s" % (hop_rate, flux, duration))
print("N: sim %.3e, constant capture %.3e cm^-2"
      % (simulated[-1] * to_cm2, predicted[-1] * to_cm2))
disc, _, disc_sigma = rate_equations(RATIOS[-1], COVERAGE, constant, compact=True)
print("capture number: point %.2f, compact island %.2f" % (flat_sigma, disc_sigma))
print("N with compact islands: %.5f per site" % disc.sum())
single, _, _ = rate_equations(RATIOS[-1], COVERAGE, constant, pair_term=0.0)
print("N with one-at-a-time hops: %.5f per site" % single.sum())
xy = np.column_stack([places % WIDTH, places // WIDTH]).astype(float)
radius = np.sqrt(sizes / np.pi)
pairs = cKDTree(xy, boxsize=WIDTH).query_pairs(2 * radius.max(), output_type="ndarray")
gap = np.abs(xy[pairs[:, 0]] - xy[pairs[:, 1]])
gap = np.minimum(gap, WIDTH - gap)
touch = np.hypot(gap[:, 0], gap[:, 1]) < radius[pairs[:, 0]] + radius[pairs[:, 1]]
print("islands touching if drawn as discs: %.1f %%"
      % (100 * len(np.unique(pairs[touch])) / len(sizes)))
print("expected break-ups per dimer during growth: %.1e" % breakup)
assert breakup < 0.01
print("OK")
```

It prints:

```
Linear capture laws, D/F = 1e+10, coverage 0.1
density from cube-root law: 2.4662e-04 per site
b=0.000 N=2.4585e-04; share u<1: 0.425, law 0.423
b=0.333 N=2.4585e-04; share u<1: 0.502, law 0.500
b=0.500 N=2.4585e-04; share u<1: 0.556, law 0.556
Simulation, coverage 0.2, 1048576 sites
D/F=1e+04: N sim 0.02295, constant capture 0.02429 per site
D/F=4e+04: N sim 0.01568, constant capture 0.01671 per site
D/F=2e+05: N sim 0.00988, constant capture 0.01052 per site
exponent of F/D: sim 0.282, constant capture 0.280
largest density error: 6.5 %
Distribution at D/F = 2e+05, 10356 islands
mean size: sim 20.17, constant capture 18.98 atoms
adatom density: sim 2.36e-04, constant capture 2.75e-04 per site
f(u) in bins of width 0.25: sim, constant C, measured C
u=0.25: 0.428 0.409 0.441
u=0.50: 0.488 0.472 0.508
u=0.75: 0.628 0.576 0.608
u=1.00: 0.725 0.741 0.699
u=1.25: 0.695 0.821 0.699
u=1.50: 0.544 0.597 0.540
u=1.75: 0.276 0.249 0.293
u=2.00: 0.108 0.057 0.108
u=2.25: 0.027 0.008 0.026
skewness: 0.097 -0.115 0.090
largest cumulative gap: constant C 0.0270, measured C 0.0075
sampling error of cumulative share: 0.0049
N with measured C: 0.01052 per site
Relative capture C and relative zone area
u=0.17: C=0.958 area=0.903
u=0.38: C=0.939 area=0.909
u=0.63: C=0.964 area=0.919
u=0.87: C=0.958 area=0.926
u=1.14: C=0.995 area=0.997
u=1.38: C=1.041 area=1.063
u=1.62: C=1.079 area=1.156
u=1.85: C=1.174 area=1.228
u=2.09: C=1.137 area=1.337
slope of C(u): 0.114, standard error 0.013
T=293 K, barrier 0.45 eV, bond 0.60 eV
attempt rate 3e+12 /s, lattice constant 0.287 nm
hop rate 5.456e+04 /s, flux 0.0682 ML/s, time 2.93 s
N: sim 1.199e+13, constant capture 1.277e+13 cm^-2
capture number: point 1.67, compact island 6.69
N with compact islands: 0.00557 per site
N with one-at-a-time hops: 0.01141 per site
islands touching if drawn as discs: 35.7 %
expected break-ups per dimer during growth: 7.7e-06
OK
```
